# Debugging a numerical check: Why Low-Frequency Modes Spoil Harmonic Entropies and What Two Remedies Do

```python
"""
Result under test: the harmonic entropy of a soft mode diverges as -R ln(nu),
with slope dS/dln(nu) = -C (C = heat capacity of the mode). Grimme's free-rotor
interpolation roughly halves the slope at 20 cm^-1; Cramer-Truhlar raising to
100 cm^-1 removes it. A hindered rotor has a bounded entropy that depends on
its rotational constant as well as on its harmonic wavenumber.
Symbols: nu = wavenumber (cm^-1), x = h c nu/(k T), B = rotational constant
(cm^-1), V0 = barrier (cm^-1), w = weight of the harmonic entropy.
Functions return entropies and heat capacities in units of R.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ive

T = 298.15
h, k, R = const.h, const.k, const.R
c_cm = const.c * 100.0
kT_cm = k * T / (h * c_cm)
RT = R * T / 1000.0
KCAL = const.calorie
NU0 = 100.0
I_AV = 1.0e-44
x_damp = h**2 / (8 * np.pi**2 * I_AV * k * T)


# ---- quantities computed from energy levels ----
def level_averages(levels):
    """Entropy/R and mean energy/kT above the lowest level; levels in kT."""
    e = np.asarray(levels) - np.min(levels)
    boltz = np.exp(-e)
    q = boltz.sum()
    mean = (boltz * e).sum() / q
    return np.log(q) + mean, mean


def harmonic_sum(nu):
    x = nu / kT_cm
    return level_averages(x * np.arange(int(60 / x) + 20))[0]


def rotor_sum(b):
    """Free planar rotor with levels b*m^2, b in units of kT."""
    m_max = int(np.sqrt(60 / b)) + 5
    return level_averages(b * np.arange(-m_max, m_max + 1.0)**2)[0]


def grimme_sum(nu):
    """Interpolation built from moments of inertia and explicit levels."""
    mu = h / (8 * np.pi**2 * c_cm * nu)
    inertia = mu * I_AV / (mu + I_AV)
    b = h**2 / (8 * np.pi**2 * inertia * k * T)
    weight = 1 / (1 + (NU0 / nu)**4)
    return weight * harmonic_sum(nu) + (1 - weight) * rotor_sum(b)


def hindered_levels(B, V0):
    """Levels in cm^-1 for V = V0/2 (1 - cos phi), plane-wave basis."""
    m_max = int(np.sqrt((60 * kT_cm + V0) / B)) + 20
    m = np.arange(-m_max, m_max + 1.0)
    return eigvalsh_tridiagonal(B * m**2 + V0 / 2,
                                np.full(2 * m_max, -V0 / 4))


def hindered_entropy(B, V0):
    return level_averages(hindered_levels(B, V0) / kT_cm)[0]


# ---- derived formulas ----
def s_harm(nu):
    x = nu / kT_cm
    return x / np.expm1(x) - np.log(-np.expm1(-x))


def heat_cap(nu):
    x = nu / kT_cm
    return x**2 * np.exp(x) / np.expm1(x)**2


def s_free(nu):
    return 0.5 + 0.5 * np.log(np.pi / (nu / kT_cm + x_damp))


def weight_harm(nu):
    return 1 / (1 + (NU0 / nu)**4)


def s_grimme(nu):
    w = weight_harm(nu)
    return w * s_harm(nu) + (1 - w) * s_free(nu)


def slope_grimme(nu):
    x, w = nu / kT_cm, weight_harm(nu)
    return (-w * heat_cap(nu) - (1 - w) * 0.5 * x / (x + x_damp)
            + 4 * w * (1 - w) * (s_harm(nu) - s_free(nu)))


def s_raised(nu):
    return s_harm(np.maximum(nu, NU0))


def s_hindered_classical(B, V0):
    a = V0 / (2 * kT_cm)
    return (0.5 + 0.5 * np.log(np.pi * kT_cm / B)
            + np.log(ive(0, a)) + a - a * ive(1, a) / ive(0, a))


def log_slope(func, nu, step=1e-3):
    return (func(nu * np.exp(step)) - func(nu * np.exp(-step))) / (2 * step)


# ---- tests: harmonic entropy, its expansion, slope and energy ----
for nu in (1.0, 20.0, 100.0, 500.0):
    assert abs(harmonic_sum(nu) - s_harm(nu)) < 1e-9
    assert abs(log_slope(harmonic_sum, nu) + heat_cap(nu)) < 2e-6
x20 = 20.0 / kT_cm
assert abs(harmonic_sum(20.0) - (1 - np.log(x20) + x20**2 / 24)) < 1.5e-7


def energy_sum(nu):
    """Mean energy/kT including the zero-point energy."""
    x = nu / kT_cm
    return level_averages(x * np.arange(int(60 / x) + 20))[1] + x / 2


assert abs(energy_sum(20.0) - (1 + x20**2 / 12)) < 1e-6

# slope with respect to nu^2, the quantity a Hessian error acts on
for nu in (20.0, 200.0):
    d = 1e-3 * nu**2
    numeric = (harmonic_sum(np.sqrt(nu**2 + d))
               - harmonic_sum(np.sqrt(nu**2 - d))) / (2 * d)
    assert abs(numeric * 2 * nu**2 / heat_cap(nu) + 1) < 1e-5

# ---- tests: Grimme interpolation, slope and low-frequency ceiling ----
for nu in (0.01, 1.0, 20.0, 60.0, 100.0):
    assert abs(grimme_sum(nu) - s_grimme(nu)) < 1e-6
    assert abs(log_slope(grimme_sum, nu) - slope_grimme(nu)) < 1e-5
ceiling = 0.5 + 0.5 * np.log(np.pi / x_damp)
assert abs(grimme_sum(1e-4) - ceiling) < 3e-3
grid = np.geomspace(0.1, 1000.0, 4001)
assert np.all(np.diff(s_grimme(grid)) < 0)

# ---- tests: hindered rotor and the free-rotor bound ----
stiff = hindered_levels(0.1, 4000.0)
gap = stiff[1] - stiff[0]
assert abs(gap - (np.sqrt(0.1 * 4000.0) - 0.1 / 4)) < 1e-4
rotors = [(B, 20.0**2 / B) for B in (0.1, 1.0, 5.0, 20.0)]
for B, V0 in rotors:
    assert abs(hindered_entropy(B, V0) - s_hindered_classical(B, V0)) < 1e-3
assert abs(hindered_entropy(20.0, 20.0) - s_grimme(20.0)) < 5e-3
free_B1 = rotor_sum(1.0 / kT_cm)
series = [20.0, 10.0, 5.0, 1.0]
for nu in series:
    assert hindered_entropy(1.0, nu**2) < free_B1
assert abs(hindered_entropy(1.0, 1.0) - free_B1) < 1e-4
nu_star = np.sqrt(np.e * kT_cm * 1.0 / np.pi)
nu_cross_bound = brentq(lambda v: harmonic_sum(v) - free_B1, 5.0, 40.0)
assert abs(nu_cross_bound / nu_star - 1) < 3e-4

# ---- worked example ----
print(f"T = {T:.2f} K; kT/hc = {kT_cm:.2f} cm^-1; RT = {RT:.4f} kJ/mol")
print(f"R = {R:.4f} J/(mol K); x at 20 cm^-1 = {x20:.5f}")
print(f"x^2/24 at 20 cm^-1 = {x20**2 / 24:.2e}")
print(f"C/R at 20 cm^-1 = {heat_cap(20.0):.5f}")
print(f"RT ln 10 = {RT * np.log(10):.3f} kJ/mol per decade of nu")
dU = RT * (energy_sum(100.0) - energy_sum(20.0))
print(f"U(100)-U(20), with zero-point energy = {dU:.4f} kJ/mol")
print("Entropy in J/(mol K): nu/cm^-1, harmonic, Grimme, raised")
for nu in (1.0, 5.0, 10.0, 20.0, 50.0, 100.0, 200.0, 300.0):
    print(f"  {nu:5.0f} {R * s_harm(nu):8.3f} {R * s_grimme(nu):8.3f}"
          f" {R * s_raised(nu):8.3f}")
methods = (("harmonic", s_harm), ("Grimme", s_grimme), ("raised", s_raised))
print("At 20 cm^-1: -TS (kJ/mol, kcal/mol); dS/dln nu (J/(mol K));")
print("  d(-TS)/dnu (kJ/mol per cm^-1); -TS(25)+TS(15) (kJ/mol)")
for name, func in methods:
    slope = log_slope(func, 20.0)
    ts = RT * func(20.0)
    change = RT * (func(15.0) - func(25.0))
    print(f"  {name:9s} {-ts:8.3f} {-ts / KCAL:8.3f} {R * slope:8.3f}"
          f" {-RT * slope / 20.0:8.4f} {change:7.3f}")
print(f"Grimme: w at 20 cm^-1 = {weight_harm(20.0):.6f}")
print(f"Grimme: free-rotor entropy at 20 = {R * s_free(20.0):.3f} J/(mol K)")
print(f"Grimme: damping constant = {x_damp * kT_cm:.5f} cm^-1")
print(f"Grimme: ceiling for nu -> 0 = {R * ceiling:.3f} J/(mol K)")
local = np.linspace(20.0, 150.0, 13001)
slopes = slope_grimme(local)
flat = np.argmax(slopes)
print(f"Grimme: flattest in 20-150 cm^-1 at {local[flat]:.1f} cm^-1,"
      f" slope/R = {slopes[flat]:.3f}")
same = brentq(lambda v: s_grimme(v) - s_raised(v), 30.0, 95.0)
print(f"Grimme and raised entropies first cross at {same:.1f} cm^-1")
print(f"Raised: slope/R just above 100 cm^-1 = {-heat_cap(100.0):.4f}")
noise = 100.0
print(f"Curvature error +/-{noise:.0f} cm^-2: nu, low, high (cm^-1),")
print("  spread of harmonic -TS (kJ/mol)")
for nu in (20.0, 200.0):
    low, high = np.sqrt(nu**2 - noise), np.sqrt(nu**2 + noise)
    spread = RT * (s_harm(low) - s_harm(high))
    print(f"  {nu:5.0f} {low:8.2f} {high:8.2f} {spread:8.4f}")
print("Hindered rotors, harmonic nu = 20 cm^-1: B, V0 (cm^-1),")
print("  S (J/(mol K)); T(S_model - S) in kJ/mol: harmonic, Grimme, raised")
for B, V0 in rotors:
    s = hindered_entropy(B, V0)
    err = [RT * (func(20.0) - s) for _, func in methods]
    print(f"  {B:5.1f} {V0:7.0f} {R * s:8.3f}"
          f" {err[0]:8.3f} {err[1]:8.3f} {err[2]:8.3f}")
print("Fixed B = 1 cm^-1: nu, V0 (cm^-1), S hindered, harmonic (J/(mol K))")
for nu in series:
    print(f"  {nu:5.0f} {nu**2:6.0f} {R * hindered_entropy(1.0, nu**2):8.3f}"
          f" {R * s_harm(nu):8.3f}")
print(f"Free rotor, B = 1 cm^-1: S = {R * free_B1:.3f} J/(mol K)")
print(f"Harmonic S exceeds this bound below {nu_star:.2f} cm^-1 (formula),"
      f" {nu_cross_bound:.2f} (levels)")
print("checks complete")
```

The process is killed before it prints any results. Output:

```
Killed
```

Diagnosis: The fault was in the program: the test of Grimme's low-frequency ceiling called the explicit harmonic level sum at 10⁻⁴ cm⁻¹. That sum needs about 10⁸ levels, with several arrays of roughly 1 GB each, so the process was killed. The ceiling test now sums only the rotor levels at that wavenumber, and takes the harmonic share, whose weight is about 10⁻²⁴, from the closed formula, which is tested against level sums at higher wavenumbers. The ceiling tolerance is unchanged, the negligible harmonic share gets its own assertion, and a possible printed "-0.0000" is removed.

Repair:

```diff
@@ -37,4 +37,5 @@
 
 def harmonic_sum(nu):
+    """Needs about 60/x levels, so it is used for nu >= 0.01 cm^-1 only."""
     x = nu / kT_cm
     return level_averages(x * np.arange(int(60 / x) + 20))[0]
@@ -47,11 +48,15 @@
 
 
-def grimme_sum(nu):
-    """Interpolation built from moments of inertia and explicit levels."""
+def grimme_rotor_sum(nu):
+    """Entropy of Grimme's damped rotor from its moment of inertia."""
     mu = h / (8 * np.pi**2 * c_cm * nu)
     inertia = mu * I_AV / (mu + I_AV)
-    b = h**2 / (8 * np.pi**2 * inertia * k * T)
+    return rotor_sum(h**2 / (8 * np.pi**2 * inertia * k * T))
+
+
+def grimme_sum(nu):
+    """Interpolation between two explicit level sums."""
     weight = 1 / (1 + (NU0 / nu)**4)
-    return weight * harmonic_sum(nu) + (1 - weight) * rotor_sum(b)
+    return weight * harmonic_sum(nu) + (1 - weight) * grimme_rotor_sum(nu)
 
 
@@ -140,5 +145,7 @@
     assert abs(log_slope(grimme_sum, nu) - slope_grimme(nu)) < 1e-5
 ceiling = 0.5 + 0.5 * np.log(np.pi / x_damp)
-assert abs(grimme_sum(1e-4) - ceiling) < 3e-3
+nu_tiny = 1e-4
+assert weight_harm(nu_tiny) * s_harm(nu_tiny) < 1e-20
+assert abs(grimme_rotor_sum(nu_tiny) - ceiling) < 3e-3
 grid = np.geomspace(0.1, 1000.0, 4001)
 assert np.all(np.diff(s_grimme(grid)) < 0)
@@ -180,6 +187,7 @@
     ts = RT * func(20.0)
     change = RT * (func(15.0) - func(25.0))
+    per_cm = 0.0 - RT * slope / 20.0
     print(f"  {name:9s} {-ts:8.3f} {-ts / KCAL:8.3f} {R * slope:8.3f}"
-          f" {-RT * slope / 20.0:8.4f} {change:7.3f}")
+          f" {per_cm:8.4f} {change:7.3f}")
 print(f"Grimme: w at 20 cm^-1 = {weight_harm(20.0):.6f}")
 print(f"Grimme: free-rotor entropy at 20 = {R * s_free(20.0):.3f} J/(mol K)")
```

After the repair:

```
T = 298.15 K; kT/hc = 207.22 cm^-1; RT = 2.4790 kJ/mol
R = 8.3145 J/(mol K); x at 20 cm^-1 = 0.09651
x^2/24 at 20 cm^-1 = 3.88e-04
C/R at 20 cm^-1 = 0.99922
RT ln 10 = 5.708 kJ/mol per decade of nu
U(100)-U(20), with zero-point energy = 0.0460 kJ/mol
Entropy in J/(mol K): nu/cm^-1, harmonic, Grimme, raised
      1   52.662   30.975   14.453
      5   39.281   24.376   14.453
     10   33.518   21.507   14.453
     20   27.757   18.645   14.453
     50   20.156   15.138   14.453
    100   14.453   13.198   14.453
    200    8.925    8.933    8.925
    300    5.928    5.946    5.928
At 20 cm^-1: -TS (kJ/mol, kcal/mol); dS/dln nu (J/(mol K));
  d(-TS)/dnu (kJ/mol per cm^-1); -TS(25)+TS(15) (kJ/mol)
  harmonic    -8.276   -1.978   -8.308   0.1239   1.265
  Grimme      -5.559   -1.329   -4.100   0.0611   0.624
  raised      -4.309   -1.030    0.000   0.0000   0.000
Grimme: w at 20 cm^-1 = 0.001597
Grimme: free-rotor entropy at 20 = 18.630 J/(mol K)
Grimme: damping constant = 0.02799 cm^-1
Grimme: ceiling for nu -> 0 = 45.955 J/(mol K)
Grimme: flattest in 20-150 cm^-1 at 73.8 cm^-1, slope/R = -0.295
Grimme and raised entropies first cross at 63.2 cm^-1
Raised: slope/R just above 100 cm^-1 = -0.9808
Curvature error +/-100 cm^-2: nu, low, high (cm^-1),
  spread of harmonic -TS (kJ/mol)
     20    17.32    22.36   0.6327
    200   199.75   200.25   0.0057
Hindered rotors, harmonic nu = 20 cm^-1: B, V0 (cm^-1),
  S (J/(mol K)); T(S_model - S) in kJ/mol: harmonic, Grimme, raised
    0.1    4000   27.993   -0.070   -2.787   -4.037
    1.0     400   29.445   -0.503   -3.220   -4.470
    5.0      80   24.323    1.024   -1.693   -2.943
   20.0      20   18.631    2.721    0.004   -1.246
Fixed B = 1 cm^-1: nu, V0 (cm^-1), S hindered, harmonic (J/(mol K))
     20    400   29.445   27.757
     10    100   30.970   33.518
      5     25   31.082   39.281
      1      1   31.090   52.662
Free rotor, B = 1 cm^-1: S = 31.090 J/(mol K)
Harmonic S exceeds this bound below 13.39 cm^-1 (formula), 13.39 (levels)
checks complete
```
